# Azimuthal dependence of second-harmonic generation from Si(001) interfaces: verification in Python

```python
"""
Result under test: a dipole (rank-3) interface response with fourfold symmetry
gives a second-harmonic (SH) amplitude independent of azimuth phi; the bulk
quadrupole term zeta*E_i*d_i(E_i) of a cubic crystal gives
    A_p = a + b*cos(4 phi),    A_s = c*sin(4 phi).
Axes: z into silicon, x in the plane of incidence, phi measured from [100].
k0, K   : vacuum wavenumbers at the fundamental and at the SH (1/nm)
q, Q    : their in-plane parts;  w, Kz : normal parts inside silicon
chi     : interface tensor (nm^2/V);  zeta, gamma : bulk constants (nm^2/V)
Sources are polarization/eps0; SH amplitudes are E_SH/E_in^2 in nm/V.
Time convention: E(t) = E exp(-i omega t) + complex conjugate.
"""
import itertools
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)
angles = 2 * np.pi * np.arange(32) / 32


def rotation(phi):
    """Turns laboratory components into crystal components."""
    c, s = np.cos(phi), np.sin(phi)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def rotate_tensor(tensor, matrix):
    for _ in range(tensor.ndim):
        tensor = np.tensordot(tensor, matrix, axes=(0, 0))
    return tensor


def make_group(generators):
    group = [np.eye(3)]
    for element in group:          # the list grows until it is closed
        for generator in generators:
            new = element @ generator
            if not any(np.abs(new - old).max() < 1e-9 for old in group):
                group.append(new)
    return group


def average(tensor, group):
    return sum(rotate_tensor(tensor, g) for g in group) / len(group)


def symmetrize(tensor):
    return (tensor + np.swapaxes(tensor, 1, 2)) / 2


def invariant_count(group, rank):
    rows = []
    for index in itertools.product(range(3), repeat=rank):
        unit = np.zeros((3,) * rank)
        unit[index] = 1
        if rank == 3:
            unit = symmetrize(unit)
        rows.append(average(unit, group).ravel())
    return np.linalg.matrix_rank(np.array(rows), tol=1e-9)


def present(function):
    c = np.abs(np.fft.fft([function(p) for p in angles])) / len(angles)
    return [m for m in range(9) if c[m] + c[-m] > 1e-10]


# ---------- symmetry of the response tensors ----------
quarter_z = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1.0]])
quarter_x = np.array([[1, 0, 0], [0, 0, -1], [0, 1, 0.0]])
mirror_x = np.diag([-1.0, 1, 1])
mirror_110 = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 1.0]])
c4 = make_group([quarter_z])
c4v = make_group([quarter_z, mirror_x])
c2v = make_group([quarter_z @ quarter_z, mirror_110])
c3 = make_group([rotation(2 * np.pi / 3)])
cubic = make_group([quarter_z, quarter_x, -np.eye(3)])
assert [len(g) for g in (c4, c4v, c2v, c3, cubic)] == [4, 8, 4, 3, 48]

random3 = symmetrize(rng.normal(size=(3, 3, 3)))
random4 = rng.normal(size=(3, 3, 3, 3))
out_vec, in_vec, in_vec2 = (rng.normal(size=3) + 1j * rng.normal(size=3)
                            for _ in range(3))


def dipole_harmonics(tensor):
    return present(lambda p: np.einsum('ijk,i,j,k', rotate_tensor(
        tensor, rotation(p)), out_vec, in_vec, in_vec))


def rank4_harmonics(tensor, last_vector):
    return present(lambda p: np.einsum('ijkl,i,j,k,l', rotate_tensor(
        tensor, rotation(p)), out_vec, in_vec, in_vec2, last_vector))


h_none = dipole_harmonics(random3)
h_c4 = dipole_harmonics(average(random3, c4))
h_c4v = dipole_harmonics(average(random3, c4v))
h_c2v = dipole_harmonics(average(random3, c2v))
h_c3 = dipole_harmonics(average(random3, c3))
cubic4 = average(random4, cubic)
h_bulk = rank4_harmonics(cubic4, in_vec)
h_dc_normal = rank4_harmonics(cubic4, np.array([0, 0, 1.0]))
h_dc_plane = rank4_harmonics(cubic4, np.array([1.0, 0, 0]))
assert h_none == [0, 1, 2, 3] and h_c4 == [0] and h_c4v == [0]
assert h_c2v == [0, 2] and h_c3 == [0, 3]
assert h_bulk == [0, 4] and h_dc_normal == [0] and h_dc_plane == [0, 4]


def c4v_tensor(zzz, zxx, xxz):
    t = np.zeros((3, 3, 3))
    t[2, 2, 2] = zzz
    for i in (0, 1):
        t[2, i, i] = zxx
        t[i, i, 2] = t[i, 2, i] = xxz
    return t


avg = average(random3, c4v)
assert np.allclose(avg, c4v_tensor(avg[2, 2, 2], avg[2, 0, 0], avg[0, 0, 2]))
p_like = np.array([0.6, 0, -0.8])
assert abs(np.einsum('jk,j,k', avg[1], p_like, p_like)) < 1e-12
assert abs(np.einsum('jk,j,k', average(random3, c4)[1], p_like, p_like)) > 1e-3
n_c4v, n_bulk3, n_bulk4 = (invariant_count(c4v, 3), invariant_count(cubic, 3),
                           invariant_count(cubic, 4))
assert (n_c4v, n_bulk3, n_bulk4) == (3, 0, 4)
delta = np.eye(3)
isotropic = [np.einsum(s, delta, delta) for s in
             ('ij,kl->ijkl', 'ik,jl->ijkl', 'il,jk->ijkl')]
diagonal = np.zeros((3, 3, 3, 3))
for i in range(3):
    diagonal[i, i, i, i] = 1
basis = np.array([t.ravel() for t in isotropic + [diagonal]]).T
fit = np.linalg.lstsq(basis, cubic4.ravel(), rcond=None)[0]
assert np.allclose(basis @ fit, cubic4.ravel())

# ---------- symmetry of a terminated crystal, coordinates in a/4 ----------
fcc = [(0, 0, 0), (2, 2, 0), (2, 0, 2), (0, 2, 2)]
atoms = fcc + [tuple((x + 1) % 4 for x in site) for site in fcc]


def terrace(top):
    return {(x, y, (z - top) % 4) for x, y, z in atoms}


def maps_onto(operation, first, second):
    m = np.rint(operation[:2, :2]).astype(int)
    for tx, ty in itertools.product(range(4), repeat=2):
        image = {(int(m[0, 0] * x + m[0, 1] * y + tx) % 4,
                  int(m[1, 0] * x + m[1, 1] * y + ty) % 4, z)
                 for x, y, z in first}
        if image == second:
            return True
    return False


kept = [g for g in c4v if maps_onto(g, terrace(0), terrace(0))]
assert len(kept) == 4
assert all(any(np.allclose(g, h) for h in c2v) for g in kept)
assert maps_onto(quarter_z, terrace(0), terrace(1))
assert not maps_onto(np.eye(3), terrace(0), terrace(1))
one_terrace = average(random3, c2v)
two_terraces = (one_terrace + rotate_tensor(one_terrace, quarter_z)) / 2
assert dipole_harmonics(two_terraces) == [0]

# ---------- example inputs: rough typical or round model values ----------
wavelength, theta = 800.0, np.radians(45)
n1, n2 = 3.7 + 0.007j, 5.6 + 0.4j
chi_zzz, chi_zxx, chi_xxz = 5.0, 0.1, 0.4
zeta, gamma = 0.4, 0.1
eps1, eps2 = n1**2, n2**2
k0 = 2 * np.pi / wavelength
K = 2 * k0
q, k0z = k0 * np.sin(theta), k0 * np.cos(theta)
Q, K0z = 2 * q, 2 * k0z
w = np.sqrt(eps1 * k0**2 - q**2)
Kz = np.sqrt(eps2 * K**2 - Q**2)
chi = c4v_tensor(chi_zzz, chi_zxx, chi_xxz)
y_unit = np.array([0, 1.0, 0])


def boundary_match(eps, wavenumber, inplane, source, source_kz, incident):
    """Solve Maxwell's equations with a source exp(i source_kz z) in z>0.
    Returns reflected (s, p) amplitudes and the free field inside at z=0."""
    kz_out = np.sqrt(wavenumber**2 - inplane**2)
    kz_in = np.sqrt(eps * wavenumber**2 - inplane**2 + 0j)
    s_vec = np.array([inplane, 0, source_kz])
    operator = ((s_vec @ s_vec - eps * wavenumber**2) * np.eye(3)
                - np.outer(s_vec, s_vec))
    driven = np.linalg.solve(operator, wavenumber**2 * source)

    def tangential(k, e):
        return np.concatenate([e[:2], np.cross(k, e)[:2] / wavenumber])

    up = np.array([inplane, 0, -kz_out])
    down = np.array([inplane, 0, kz_in])
    p_up = np.array([kz_out, 0, inplane]) / wavenumber
    p_down = np.array([kz_in, 0, -inplane]) / wavenumber
    columns = np.array([tangential(up, y_unit), tangential(up, p_up),
                        -tangential(down, y_unit),
                        -tangential(down, p_down)]).T
    k_inc = np.array([inplane, 0, kz_out])
    x = np.linalg.solve(columns, tangential(s_vec, driven)
                        - tangential(k_inc, incident))
    return x[:2], x[2] * y_unit + x[3] * p_down


def gradient_terms(matrix, field, k):
    """Bulk terms from finite differences of the field in crystal axes."""
    e, kc, h = matrix @ field, matrix @ k, 0.01
    grad = np.array([e * (np.exp(1j * kc[j] * h) - np.exp(-1j * kc[j] * h))
                     / (2 * h) for j in range(3)])   # grad[j,i] = d_j E_i
    back = matrix.T
    return (back @ (e * np.diag(grad)), back @ (2 * grad @ e),
            back @ (e @ grad), back @ (e * np.trace(grad)))


# ---------- closed formulas for the fields and the SH amplitudes ----------
in_p = 2 * k0z / (eps1 * k0z + w) * np.array([w, 0, -q]) / k0
in_s = 2 * k0z / (k0z + w) * y_unit
test_p = 2 * K0z / (eps2 * K0z + Kz) * np.array([Kz, 0, Q]) / K
test_s = 2 * K0z / (K0z + Kz)
radiate = 1j * K**2 / (2 * K0z)
depth = 1j / (Kz + 2 * w)
Ex, Ez, Ey = in_p[0], in_p[2], in_s[1]
ex, ez = test_p[0], test_p[2]
k_in = np.array([q, 0, w])

a_sheet = radiate * (ex * 2 * chi_xxz * Ex * Ez
                     + ez * (chi_zzz * Ez**2 + chi_zxx * Ex**2))
a_bulk = radiate * depth * 1j * (
    zeta * (0.75 * q * Ex**2 * ex + w * Ez**2 * ez)
    + 2 * gamma * (Ex**2 + Ez**2) * (q * ex + w * ez))
a_pp = a_sheet + a_bulk
b_pp = radiate * depth * 1j * zeta * q * Ex**2 * ex / 4
c_ps = -radiate * depth * 1j * zeta * q * Ex**2 * test_s / 4
a_sp = radiate * (ez * chi_zxx * Ey**2 + depth * 1j * Ey**2 * (
    zeta * q * ex / 4 + 2 * gamma * (q * ex + w * ez)))
b_sp = -radiate * depth * 1j * zeta * q * Ey**2 * ex / 4
c_ss = radiate * depth * 1j * zeta * q * Ey**2 * test_s / 4

# ---------- independent calculation from definitions ----------
zero = np.zeros(3)
refl_p, field_p = boundary_match(eps1, k0, q, zero, 0,
                                 np.array([k0z, 0, -q]) / k0)
_, field_s = boundary_match(eps1, k0, q, zero, 0, y_unit)
assert np.allclose(field_p, in_p, rtol=1e-10, atol=1e-12)
assert np.allclose(field_s, in_s, rtol=1e-10, atol=1e-12)
for field in (field_p, field_s):
    terms = gradient_terms(rotation(0.3), field, k_in)
    scale = np.abs(terms[1]).max()
    # finite-difference error is of order (k h)^2
    assert np.abs(terms[2]).max() < 1e-6 * scale
    assert np.abs(terms[3]).max() < 1e-6 * scale
normal_terms = gradient_terms(rotation(0.3), np.array([1.0, 0, 0]),
                              np.array([0, 0, k0 * n1]))
assert np.abs(normal_terms[0]).max() < 1e-14

thin = 1e4 * K      # inverse thickness of the layer that stands for the sheet


def sh_from_definition(phi, field):
    matrix = rotation(phi)
    ec = matrix @ field
    sheet = matrix.T @ np.einsum('ijk,j,k->i', chi, ec, ec)
    z_term, g_term, _, _ = gradient_terms(matrix, field, k_in)
    bulk = zeta * z_term + gamma * g_term
    return (boundary_match(eps2, K, Q, bulk, 2 * w, zero)[0]
            + boundary_match(eps2, K, Q, thin * sheet, 1j * thin, zero)[0])


for field, a, b, c in ((field_p, a_pp, b_pp, c_ps), (field_s, a_sp, b_sp, c_ss)):
    numeric = np.array([sh_from_definition(p, field) for p in angles])
    spectrum = np.fft.fft(numeric[:, 1]) / len(angles)
    # the layer has finite thickness: relative error of order Kz/thin
    assert abs(spectrum[0] - a) < 5e-3 * abs(a)
    assert abs(spectrum[4] + spectrum[-4] - b) < 1e-4 * abs(b)
    assert np.abs(numeric[:, 0] - c * np.sin(4 * angles)).max() < 1e-4 * abs(c)
    power = np.fft.fft(np.abs(numeric[:, 1])**2).real / len(angles)
    assert abs(2 * power[4] - 2 * (np.conj(a) * b).real) < 1e-2 * abs(a * b)
    assert abs(2 * power[8] - abs(b)**2 / 2) < 1e-3 * abs(b)**2
    power_s = np.fft.fft(np.abs(numeric[:, 0])**2).real / len(angles)
    assert abs(2 * power_s[8] + abs(c)**2 / 2) < 1e-3 * abs(c)**2
    assert abs(power_s[4]) < 1e-3 * abs(c)**2

mean_pp = abs(a_pp)**2 + abs(b_pp)**2 / 2
h4 = 2 * (np.conj(a_pp) * b_pp).real / mean_pp
h8 = abs(b_pp)**2 / 2 / mean_pp

# ---------- signal size ----------
intensity = 1e13                        # W/m^2, equal to 1 GW/cm^2
pulse, rate, area = 100e-15, 80e6, 1e-9  # s, 1/s, m^2
photon = const.h * const.c / (wavelength * 1e-9)


def photons_per_second(mean_square):
    sh = mean_square * 1e-18 * intensity**2 / (2 * const.epsilon_0 * const.c)
    return sh * area * pulse * rate / (2 * photon)


# ---------- effects left out of the ideal model ----------
terrace_anisotropy = 0.3


def terrace_intensity(majority):
    strength = terrace_anisotropy * (2 * majority - 1)
    t = chi.copy()
    t[2, 0, 1] = t[2, 1, 0] = strength * chi_zxx
    for i, j in ((0, 1), (1, 0)):
        t[i, j, 2] = t[i, 2, j] = strength * chi_xxz
    values = []
    for p in angles:
        source = np.einsum('ijk,j,k->i', rotate_tensor(t, rotation(p)),
                           in_p, in_p)
        values.append(abs(radiate * test_p @ source)**2)
    c = np.abs(np.fft.fft(values)) / len(angles)
    return 2 * c[2] / c[0], 2 * c[4] / c[0]


equal, partial, single = (terrace_intensity(f) for f in (0.5, 0.6, 1.0))
assert max(equal) < 1e-12 and single[1] > 1e-3

miscut = np.radians(0.5)
tilt = np.array([[np.cos(miscut), 0, np.sin(miscut)], [0, 1, 0],
                 [-np.sin(miscut), 0, np.cos(miscut)]])
tilted = [radiate * depth * zeta * test_p @ gradient_terms(
    tilt @ rotation(p), in_p, k_in)[0] for p in angles]
tc = np.fft.fft(tilted) / len(angles)
miscut_share = max(abs(tc[m]) + abs(tc[-m]) for m in (1, 2, 3)) / abs(b_pp)

chi3, dc_field = 2e-19, 1e7             # m^2/V^2 (rough), V/m
dc_source = chi3 * dc_field * 1e9 * (   # m/V turned into nm/V
    np.array([0, 0, 1]) * (in_p @ in_p) + 2 * in_p * in_p[2])
dc_share = abs(radiate * depth * test_p @ dc_source) / abs(a_pp)
interface_width = 0.5
gradient_share = interface_width / abs(depth)

oxide, n_oxide = 2.0, 1.47


def film_factor(wavenumber, inplane, eps):
    kz = [np.sqrt(e * wavenumber**2 - inplane**2 + 0j)
          for e in (1, n_oxide**2, eps)]
    e = (1, n_oxide**2, eps)

    def r(i, j):
        return (e[j] * kz[i] - e[i] * kz[j]) / (e[j] * kz[i] + e[i] * kz[j])

    phase = np.exp(1j * kz[1] * oxide)
    film = ((1 + r(0, 1)) * (1 + r(1, 2)) * phase
            / (1 + r(0, 1) * r(1, 2) * phase**2))
    return film / (1 + r(0, 2))


oxide_change = abs(film_factor(K, Q, eps2) * film_factor(k0, q, eps1)**2)**2 - 1
absorbed = 1 - abs(refl_p[1])**2
alpha = 4 * np.pi * n1.imag / (wavelength * 1e-9)
fluence = intensity * pulse
heat_pulse = absorbed * fluence * alpha / 1.66e6     # rough J/(m^3 K)
mean_power = fluence * area * rate
heat_steady = absorbed * mean_power / (np.pi * np.sqrt(area / np.pi) * 150)
carriers = absorbed * fluence * alpha / photon
omega = photon / const.hbar
drude = carriers * const.e**2 / (const.epsilon_0 * 0.15 * const.m_e * omega**2)

# ---------- output ----------
print("harmonics, dipole, no symmetry:", h_none)
print("harmonics, dipole, C4 and C4v:", h_c4, h_c4v)
print("harmonics, dipole, C2v and C3:", h_c2v, h_c3)
print("harmonics, cubic bulk rank 4:", h_bulk)
print("harmonics, dc field normal / in plane:", h_dc_normal, h_dc_plane)
print("free constants: C4v rank 3, cubic rank 3, cubic rank 4:",
      n_c4v, n_bulk3, n_bulk4)
print("C4v operations kept by one terrace:", len(kept), "of", len(c4v))
print(f"wavelength {wavelength:.0f} nm, angle {np.degrees(theta):.0f} deg")
print(f"photon energy {photon / const.e:.3f} eV, SH {2*photon/const.e:.3f} eV")
print(f"rough index: fundamental {n1:.3f}, SH {n2:.2f}")
print(f"chi zzz, zxx, xxz: {chi_zzz}, {chi_zxx}, {chi_xxz} nm^2/V")
print(f"zeta, gamma: {zeta}, {gamma} nm^2/V")
print(f"q = {q:.5f} 1/nm, w = {w:.5f} 1/nm, Kz = {Kz:.5f} 1/nm")
print(f"inside field, p input: Ex = {Ex:.4f}, Ez = {Ez:.4f} (per E_in)")
print(f"inside field, s input: Ey = {Ey:.4f} (per E_in)")
print(f"SH test field: ex = {ex:.4f}, ez = {ez:.4f}, es = {test_s:.4f}")
print(f"bulk source depth 1/|Kz+2w| = {abs(depth):.2f} nm")
print(f"a interface, p-p = {a_sheet * 1e6:.3f} 1e-6 nm/V")
print(f"a bulk, p-p = {a_bulk * 1e6:.3f} 1e-6 nm/V")
print(f"a total, p-p = {a_pp * 1e6:.3f} 1e-6 nm/V")
print(f"b, p-p = {b_pp * 1e6:.3f} 1e-6 nm/V")
print(f"c, p-s = {c_ps * 1e6:.3f} 1e-6 nm/V")
print(f"a, s-p = {a_sp * 1e6:.3f} 1e-6 nm/V")
print(f"b, s-p = {b_sp * 1e6:.3f} 1e-6 nm/V")
print(f"c, s-s = {c_ss * 1e6:.3f} 1e-6 nm/V")
print(f"|b/a|, p-p = {abs(b_pp / a_pp) * 100:.2f} %")
print(f"p-p intensity harmonic 4 / mean = {h4 * 100:.2f} %")
print(f"p-p intensity harmonic 8 / mean = {h8 * 100:.4f} %")
print(f"input {intensity / 1e13:.0f} GW/cm2, pulse {pulse * 1e15:.0f} fs")
print(f"rate {rate / 1e6:.0f} MHz, spot {area * 1e12:.0f} um2")
print(f"p-p mean SH photons: {photons_per_second(mean_pp):.3g} 1/s")
print(f"p-s mean SH photons: {photons_per_second(abs(c_ps)**2 / 2):.3g} 1/s")
print(f"single-terrace anisotropy (model): {terrace_anisotropy * 100:.0f} %")
print("interface alone, intensity harmonics 2 and 4 / mean:")
print(f"  60:40 terraces: {partial[0]*100:.2f} %, {partial[1]*100:.3f} %")
print(f"  one terrace: {single[0]*100:.1f} %, {single[1]*100:.2f} %")
print(f"miscut {np.degrees(miscut):.1f} deg: largest harmonic 1-3 / b = "
      f"{miscut_share * 100:.1f} %")
print(f"dc field {dc_field / 1e8:.1f} MV/cm, rough chi3 {chi3:.0e} m2/V2")
print(f"dc-field SH amplitude / a = {dc_share * 100:.2f} %")
print(f"interface width {interface_width} nm / bulk depth = "
      f"{gradient_share * 100:.1f} %")
print(f"oxide {oxide:.0f} nm, index {n_oxide}: SH intensity change "
      f"{oxide_change * 100:.2f} %")
print(f"absorbed fraction {absorbed:.3f}, mean power {mean_power*1e3:.0f} mW")
print(f"heating: {heat_pulse:.3f} K per pulse, {heat_steady:.1f} K steady bound")
print(f"photocarriers per pulse {carriers / 1e6:.2e} 1/cm3")
print(f"their change of permittivity / |eps1| = {drude/abs(eps1)*100:.3f} %")
print("all good")
```

Output:

```
harmonics, dipole, no symmetry: [0, 1, 2, 3]
harmonics, dipole, C4 and C4v: [0] [0]
harmonics, dipole, C2v and C3: [0, 2] [0, 3]
harmonics, cubic bulk rank 4: [0, 4]
harmonics, dc field normal / in plane: [0] [0, 4]
free constants: C4v rank 3, cubic rank 3, cubic rank 4: 3 0 4
C4v operations kept by one terrace: 4 of 8
wavelength 800 nm, angle 45 deg
photon energy 1.550 eV, SH 3.100 eV
rough index: fundamental 3.700+0.007j, SH 5.60+0.40j
chi zzz, zxx, xxz: 5.0, 0.1, 0.4 nm^2/V
zeta, gamma: 0.4, 0.1 nm^2/V
q = 0.00555 1/nm, w = 0.02852+0.00006j 1/nm, Kz = 0.08726+0.00633j 1/nm
inside field, p input: Ex = 0.3858-0.0005j, Ez = -0.0751+0.0002j (per E_in)
inside field, s input: Ey = 0.3259-0.0005j (per E_in)
SH test field: ex = 0.2824-0.0159j, ez = 0.0356-0.0046j, es = 0.2249-0.0145j
bulk source depth 1/|Kz+2w| = 6.92 nm
a interface, p-p = -2.129-55.678j 1e-6 nm/V
a bulk, p-p = -1.396-11.650j 1e-6 nm/V
a total, p-p = -3.525-67.328j 1e-6 nm/V
b, p-p = -0.186-1.789j 1e-6 nm/V
c, p-s = 0.160+1.424j 1e-6 nm/V
a, s-p = -0.133-1.276j 1e-6 nm/V
b, s-p = 0.133+1.276j 1e-6 nm/V
c, s-s = -0.114-1.016j 1e-6 nm/V
|b/a|, p-p = 2.67 %
p-p intensity harmonic 4 / mean = 5.33 %
p-p intensity harmonic 8 / mean = 0.0356 %
input 1 GW/cm2, pulse 100 fs
rate 80 MHz, spot 1000 um2
p-p mean SH photons: 1.38e+06 1/s
p-s mean SH photons: 311 1/s
single-terrace anisotropy (model): 30 %
interface alone, intensity harmonics 2 and 4 / mean:
  60:40 terraces: 14.37 %, 0.259 %
  one terrace: 67.7 %, 6.10 %
miscut 0.5 deg: largest harmonic 1-3 / b = 12.9 %
dc field 0.1 MV/cm, rough chi3 2e-19 m2/V2
dc-field SH amplitude / a = 2.39 %
interface width 0.5 nm / bulk depth = 7.2 %
oxide 2 nm, index 1.47: SH intensity change 0.07 %
absorbed fraction 0.794, mean power 80 mW
heating: 0.053 K per pulse, 7.6 K steady bound
photocarriers per pulse 3.51e+17 1/cm3
their change of permittivity / |eps1| = 0.010 %
all good
```
